# Exponential Band Tails from Gaussian Edges with Exponentially Distributed Variance: a numerical check

```python
# Result under test: if a band edge x is Gaussian with variance v, and v is
# exponentially distributed with mean theta, then x has the density
#     p(x) = exp(-|x|/b) / (2 b),   b = sqrt(theta/2).
# x: local conduction-band edge relative to its mean (meV); theta, v: meV^2.
# Consequences for state density, carriers and bound pocket states are tested.
# Energies are in meV and lengths in nm unless a name says otherwise.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.stats import kstest

# ---------- inputs ----------
rms = 30.0                 # square root of the mean variance
theta = rms**2
b = np.sqrt(theta / 2)
mass = 0.35                # in electron masses
temperature = 300.0        # K
radius = 10.0              # pocket radius
well_depth = 100.0
cap_rms = 60.0             # largest local standard deviation, if capped
extra_rms = 10.0           # common additional Gaussian broadening
mu = -150.0                # chemical potential relative to the mean edge
side_um, thickness = 10.0, 40.0
kT = const.k * temperature / const.e * 1e3
# hbar^2/(2m) in meV nm^2
h2m = const.hbar**2 / (2 * mass * const.m_e) / const.e * 1e3 * 1e18


def exponential_law(v):
    return np.exp(-v / theta) / theta


def gamma_law(v):          # shape 2, same mean theta
    return 4 * v / theta**2 * np.exp(-2 * v / theta)


def mixture(x, law=exponential_law, cap=np.inf, floor=0.0, power=0):
    """Integral over v of law(v) v^power times a Gaussian, for x != 0."""
    def integrand(v):
        w = v + floor
        return (law(v) * v**power * np.exp(-x * x / (2 * w))
                / np.sqrt(2 * np.pi * w))
    split = b * abs(x)
    edges = [0.0, split, split + 10 * theta, split + 60 * theta]
    edges = [min(e, cap) for e in edges]
    total = 0.0
    for lo, hi in zip(edges[:-1], edges[1:]):
        if hi > lo:
            total += quad(integrand, lo, hi, epsabs=0, epsrel=1e-9,
                          limit=200)[0]
    return total


def two_sided(x):
    return np.exp(-abs(x) / b) / (2 * b)


def local_width(density, x):
    return 2.0 / np.log(density(x - 1.0) / density(x + 1.0))


# ---------- edge distribution from its definition ----------
for x in (-300.0, -100.0, -5.0, 5.0, 100.0, 300.0):
    assert abs(mixture(x) / two_sided(x) - 1) < 1e-7
rng = np.random.default_rng(12345)
count = 300000
variances = rng.exponential(theta, count)
samples = rng.normal(0.0, np.sqrt(variances))
ks_distance = kstest(samples, "laplace", args=(0, b)).statistic
# threshold corresponds to a chance rejection near one in ten thousand
assert ks_distance < 2.2 / np.sqrt(count)

# ---------- variance behind an edge of given depth ----------
cond_var = {}
for x in (100.0, 200.0):
    cond_var[x] = mixture(x, power=1) / mixture(x)
    assert abs(cond_var[x] / (b * x + b * b) - 1) < 1e-7

# ---------- another variance law does not give a pure exponential ----------
c = rms / 2
for x in (20.0, 100.0, 200.0):
    formula = (1 + x / c) * np.exp(-x / c) / (4 * c)
    assert abs(mixture(x, gamma_law) / formula - 1) < 1e-7
gamma_width = {x: local_width(lambda y: mixture(y, gamma_law), x)
               for x in (50.0, 200.0)}
assert gamma_width[50.0] > 1.1 * gamma_width[200.0]

# ---------- cap on the variance, and common extra variance ----------
cap = cap_rms**2
cap_norm = 1 - np.exp(-cap / theta)


def capped(x):
    return mixture(x, cap=cap) / cap_norm


cap_ratio = {x: capped(x) / two_sided(x) for x in (100.0, 200.0)}
cap_width = {x: local_width(capped, x) for x in (100.0, 200.0)}
assert cap_ratio[200.0] < cap_ratio[100.0]
assert cap_width[200.0] < cap_width[100.0] < b
extra_factor = mixture(100.0, floor=extra_rms**2) / two_sided(100.0)
assert abs(extra_factor / np.exp(extra_rms**2 / (2 * b * b)) - 1) < 1e-6

# ---------- density of states below the mean edge ----------
dos_A = h2m**-1.5 / (2 * np.pi**2)          # meV^-1.5 nm^-3, both spins


def dos_tail(energy):
    return dos_A * np.sqrt(np.pi * b) / 4 * np.exp(energy / b)


for energy in (-20.0, -100.0):
    averaged = quad(lambda u: 2 * u * u * mixture(energy - u * u),
                    0, np.sqrt(600.0), epsabs=0, epsrel=1e-7)[0]
    assert abs(dos_A * averaged / dos_tail(energy) - 1) < 1e-5
to_cm_ev = 1e21 * 1e3                       # nm^-3 meV^-1 to cm^-3 eV^-1

# ---------- transforms of the mixture on a grid ----------
ds = 0.5
s = (np.arange(900) + 0.5) * ds             # s = sqrt(v), midpoint rule
xg = np.arange(0.0, 4001.0)                 # |x| in steps of 1 meV
pg = np.exp(-s[None, :]**2 / theta
            - xg[:, None]**2 / (2 * s[None, :]**2)).sum(axis=1)
pg *= 2 * ds / (theta * np.sqrt(2 * np.pi))
half = np.ones_like(xg)
half[0] = 0.5                               # trapezoid weight at x = 0
for k in (0.5 / b, 1 / b, 2 / b):
    transform = 2 * np.sum(half * pg * np.cos(k * xg))
    # grid step against the kink at x = 0 limits the accuracy
    assert abs(transform - 1 / (1 + (b * k)**2)) < 1e-3
assert b < kT
boost = 1 / (1 - (b / kT)**2)
boost_grid = 2 * np.sum(half * pg * np.cosh(xg / kT))
assert abs(boost_grid / boost - 1) < 1e-3   # same grid limit
boost_gauss = np.exp(theta / (2 * kT**2))

# ---------- Fermi statistics ----------
dt = 0.01
t = np.arange(1, 1501) * dt


def fermi_half(eta):
    eta = np.atleast_1d(eta)
    occ = t**2 / (1 + np.exp(t**2 - eta[:, None]))
    return 4 / np.sqrt(np.pi) * dt * occ.sum(axis=1)


assert abs(fermi_half(-12.0)[0] / np.exp(-12.0) - 1) < 1e-5
sommerfeld = 4 / (3 * np.sqrt(np.pi)) * 1e3 * (1 + np.pi**2 / 8e4)
assert abs(fermi_half(100.0)[0] / sommerfeld - 1) < 1e-5
Nc = 2 * (kT / (4 * np.pi * h2m))**1.5 * 1e21          # cm^-3
filled = np.sum(half * pg * fermi_half((mu + xg) / kT))
filled += np.sum(half * pg * fermi_half((mu - xg) / kT))
boost_fermi = filled / fermi_half(mu / kT)[0]
n_boltz = Nc * np.exp(mu / kT) * boost
n_fermi = Nc * filled
assert n_fermi < n_boltz

# ---------- bound ground state of a spherical pocket ----------
def kinetic_offset(depth):
    """Height of the s ground state above the pocket floor."""
    z0 = radius * np.sqrt(depth / h2m)
    q = brentq(lambda q: q / np.tan(q) + np.sqrt(z0 * z0 - q * q),
               np.pi / 2, min(np.pi - 1e-10, z0), xtol=1e-13)
    return h2m * (q / radius)**2


offset = kinetic_offset(well_depth)
binding = well_depth - offset
kappa = np.sqrt(binding / h2m)
p_in = 1 - (offset / well_depth) / (1 + kappa * radius)
slope = 1 - (kinetic_offset(well_depth + 0.1)
             - kinetic_offset(well_depth - 0.1)) / 0.2
assert abs(slope - p_in) < 1e-6
dr = 0.01
index = np.arange(1, 3000)
edge_index = int(round(radius / dr))
potential = np.where(index < edge_index, -well_depth, 0.0)
potential[index == edge_index] = -well_depth / 2
lowest = eigh_tridiagonal(2 * h2m / dr**2 + potential,
                          np.full(len(index) - 1, -h2m / dr**2),
                          select="i", select_range=(0, 0),
                          eigvals_only=True)[0]
assert abs(lowest + binding) < 1e-3          # meV, finite grid step
box_offset = h2m * (np.pi / radius)**2
radius_equal = np.pi * np.sqrt(h2m / b)
min_depth = box_offset / 4

# ---------- finite device and field ----------
volume = (side_um * 1e3)**2 * thickness
pockets = volume / (4 / 3 * np.pi * radius**3)
single_depth = b * np.log(pockets / 2)
tilt_field = b * 1e-3 / (2 * radius * 1e-7) / 1e6      # MV/cm


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("rms edge fluctuation sqrt(theta)", rms, "meV")
show("mean variance theta", theta, "meV^2")
show("exponential width b", b, "meV", ".3f")
show("exponential width b", b * 1e-3 / const.value("Hartree energy in eV"),
     "hartree", ".4e")
show("Kolmogorov distance of 300000 samples", ks_distance, "", ".5f")
for x in (100.0, 200.0):
    gauss = np.exp(-x * x / (2 * theta)) / np.sqrt(2 * np.pi * theta)
    show(f"edge density at depth {x:.0f} meV", mixture(x), "1/meV", ".4e")
    show("  Gaussian of equal variance there", gauss, "1/meV", ".4e")
    show("  ratio exponential/Gaussian", mixture(x) / gauss)
    show("  mean local variance there", cond_var[x], "meV^2", ".1f")
    show("  its square root", np.sqrt(cond_var[x]), "meV", ".2f")
for x in (50.0, 200.0):
    show(f"gamma-law local width at {x:.0f} meV", gamma_width[x],
         "meV", ".2f")
show("cap on local standard deviation", cap_rms, "meV")
for x in (100.0, 200.0):
    show(f"capped/uncapped density at {x:.0f} meV", cap_ratio[x])
    show("  capped local width there", cap_width[x], "meV", ".2f")
show("extra common broadening", extra_rms, "meV")
show("  factor on deep tail", extra_factor, "", ".4f")
show("effective mass", mass, "electron masses")
show("tail state density at mean edge", dos_tail(0) * to_cm_ev,
     "cm^-3 eV^-1", ".3e")
show("tail state density 100 meV below", dos_tail(-100) * to_cm_ev,
     "cm^-3 eV^-1", ".3e")
show("states below mean edge", dos_tail(0) * b * 1e21, "cm^-3", ".3e")
show("temperature", temperature, "K")
show("thermal energy kT", kT, "meV", ".3f")
show("temperature where kT = b", b * 1e-3 * const.e / const.k, "K", ".1f")
show("dilute carrier enhancement", boost, "", ".3f")
show("  same from grid average", boost_grid, "", ".3f")
show("  Gaussian of equal variance", boost_gauss, "", ".3f")
show("chemical potential from mean edge", mu, "meV")
show("effective band density Nc", Nc, "cm^-3", ".3e")
show("carriers, Boltzmann", n_boltz, "cm^-3", ".3e")
show("carriers, Fermi", n_fermi, "cm^-3", ".3e")
show("  enhancement with Fermi statistics", boost_fermi, "", ".3f")
show("pocket radius", radius, "nm")
show("hard-wall confinement energy", box_offset, "meV", ".2f")
show("radius where that energy equals b", radius_equal, "nm", ".2f")
show("least pocket depth that binds", min_depth, "meV", ".2f")
show("test pocket depth", well_depth, "meV")
show("  ground state above pocket floor", offset, "meV", ".2f")
show("  probability inside", p_in, "", ".4f")
show("  local width of bound-state count", b * p_in, "meV", ".2f")
show("  tunnelling decay length 1/kappa", 1 / kappa, "nm", ".2f")
show("field tilting the pocket by b", tilt_field, "MV/cm", ".4f")
print(f"device: {side_um:.0f} um x {side_um:.0f} um x {thickness:.0f} nm")
show("device volume over pocket volume", pockets, "", ".3e")
show("depth with one expected pocket", single_depth, "meV", ".1f")
print("finished without a failed check")
```

Running it gives:

```
rms edge fluctuation sqrt(theta): 30 meV
mean variance theta: 900 meV^2
exponential width b: 21.213 meV
exponential width b: 7.7957e-04 hartree
Kolmogorov distance of 300000 samples: 0.00113
edge density at depth 100 meV: 2.1139e-04 1/meV
  Gaussian of equal variance there: 5.1409e-05 1/meV
  ratio exponential/Gaussian: 4.112
  mean local variance there: 2571.3 meV^2
  its square root: 50.71 meV
edge density at depth 200 meV: 1.8958e-06 1/meV
  Gaussian of equal variance there: 2.9703e-12 1/meV
  ratio exponential/Gaussian: 6.383e+05
  mean local variance there: 4692.6 meV^2
  its square root: 68.50 meV
gamma-law local width at 50 meV: 19.50 meV
gamma-law local width at 200 meV: 16.13 meV
cap on local standard deviation: 60 meV
capped/uncapped density at 100 meV: 0.8497
  capped local width there: 19.22 meV
capped/uncapped density at 200 meV: 0.2559
  capped local width there: 14.70 meV
extra common broadening: 10 meV
  factor on deep tail: 1.1175
effective mass: 0.35 electron masses
tail state density at mean edge: 9.103e+19 cm^-3 eV^-1
tail state density 100 meV below: 8.164e+17 cm^-3 eV^-1
states below mean edge: 1.931e+18 cm^-3
temperature: 300 K
thermal energy kT: 25.852 meV
temperature where kT = b: 246.2 K
dilute carrier enhancement: 3.061
  same from grid average: 3.061
  Gaussian of equal variance: 1.961
chemical potential from mean edge: -150 meV
effective band density Nc: 5.196e+18 cm^-3
carriers, Boltzmann: 4.805e+16 cm^-3
carriers, Fermi: 3.816e+16 cm^-3
  enhancement with Fermi statistics: 2.434
pocket radius: 10 nm
hard-wall confinement energy: 10.74 meV
radius where that energy equals b: 7.12 nm
least pocket depth that binds: 2.69 meV
test pocket depth: 100 meV
  ground state above pocket floor: 8.78 meV
  probability inside: 0.9913
  local width of bound-state count: 21.03 meV
  tunnelling decay length 1/kappa: 1.09 nm
field tilting the pocket by b: 0.0106 MV/cm
device: 10 um x 10 um x 40 nm
device volume over pocket volume: 9.549e+05
depth with one expected pocket: 277.4 meV
finished without a failed check
```
